# The One-Minus-Cosine Transport Rate for Isotropic Elastic Scattering: a numerical check

```python
# Result under test: for an isotropic band and elastic scattering whose
# probability W depends only on the scattering angle theta, the linearized
# Boltzmann equation has the exact transport rate
#     1/tau = sum over final states of W * (1 - cos theta).
# Rydberg atomic units: hbar = 1, m = 1/2, e^2 = 2, energy E = k^2.
# k_f: Fermi wave number; kappa: screening wave number; n_imp: impurity density;
# dos: density of states per spin and volume; x = cos theta.
# The independent road is a collision matrix on a grid of directions.
# All rates, lifetimes and resistivities below are golden-rule (Born) values.
# They illustrate the theorem but are not accurate for this strong a potential:
# its phase shifts give lifetimes of about 227 (total) and 275 (transport)
# hbar/Ry, a ratio of 1.21 instead of the Born value 1.59.
import numpy as np
from scipy.integrate import quad
from scipy import constants as const

k_f = 0.7
charge = 1.0
impurity_fraction = 0.01
density = k_f**3 / (3 * np.pi**2)
n_imp = impurity_fraction * density
kappa = np.sqrt(4 * k_f / np.pi)
dos = k_f / (4 * np.pi**2)
speed = 2 * k_f


def potential(q_squared, screening):
    return -8 * np.pi * charge / (q_squared + screening**2)


def angular_rate(weight, screening=kappa, x_min=-1.0):
    """Golden-rule rate with a chosen weight in x = cos theta."""
    def integrand(x):
        v_q = potential(2 * k_f**2 * (1 - x), screening)
        return 0.5 * v_q**2 * weight(x)
    integral = quad(integrand, x_min, 1, epsabs=1e-10, epsrel=1e-11,
                    limit=200)[0]
    return 2 * np.pi * n_imp * dos * integral


total_rate = angular_rate(lambda x: 1.0)
transport_rate = angular_rate(lambda x: 1 - x)
second_rate = angular_rate(lambda x: 1 - (3 * x**2 - 1) / 2)
tau = 1 / transport_rate

# Screened potential from its radial Fourier integral.
q_test = 0.8
fourier = quad(lambda r: -8 * np.pi * charge * np.exp(-kappa * r)
               * np.sin(q_test * r) / q_test, 0, 60, limit=300)[0]
assert abs(fourier / potential(q_test**2, kappa) - 1) < 1e-8

# Golden rule from an integral over all k', with a narrow Gaussian in energy.
# The finite width leaves an error of second order in the width.
width = 0.004
k_low = np.sqrt(k_f**2 - 8 * width)
k_high = np.sqrt(k_f**2 + 8 * width)
nodes, node_weights = np.polynomial.legendre.leggauss(160)
k_out = 0.5 * (k_high + k_low) + 0.5 * (k_high - k_low) * nodes
k_weights = 0.5 * (k_high - k_low) * node_weights
gaussian = np.exp(-(k_out**2 - k_f**2)**2 / (2 * width**2))
gaussian /= width * np.sqrt(2 * np.pi)
q_squared = (k_f**2 + k_out[:, None]**2
             - 2 * k_f * k_out[:, None] * nodes[None, :])
inner = (potential(q_squared, kappa)**2 * (1 - nodes)) @ node_weights
broadened_rate = 2 * np.pi * n_imp * np.sum(
    k_weights * k_out**2 * gaussian * inner) / (4 * np.pi**2)
assert abs(broadened_rate / transport_rate - 1) < 1e-3

# Grid of directions; the weights sum to one.
mu, mu_weights = np.polynomial.legendre.leggauss(16)
n_phi = 32
phi = 2 * np.pi * (np.arange(n_phi) + 0.5) / n_phi
mu_grid, phi_grid = np.meshgrid(mu, phi, indexing="ij")
sine = np.sqrt(1 - mu_grid**2)
directions = np.stack([sine * np.cos(phi_grid), sine * np.sin(phi_grid),
                       mu_grid], axis=-1).reshape(-1, 3)
weights = np.repeat(mu_weights / (2 * n_phi), n_phi)


def solve_response(scattering, drive):
    """Solve the collision equation without assuming the solution's form."""
    out_rate = scattering @ weights
    operator = np.diag(out_rate) - scattering * weights[None, :]
    # This rank-one term only fixes the direction average of the solution to 0.
    operator = operator + np.mean(out_rate) * weights[None, :]
    return np.linalg.solve(operator, drive)


k_vectors = k_f * directions
transfer = k_vectors[:, None, :] - k_vectors[None, :, :]
scattering = (2 * np.pi * n_imp * dos
              * potential(np.sum(transfer**2, axis=-1), kappa)**2)

# Unit force in a general direction: shape and size of the exact response.
force = np.array([1.0, 2.0, -1.5])
force /= np.linalg.norm(force)
drive = speed * directions @ force
response = solve_response(scattering, drive)
assert np.max(np.abs(response - tau * drive)) < 1e-7 * np.max(np.abs(response))
grid_rate = np.sum(weights * drive**2) / np.sum(weights * drive * response)
assert abs(grid_rate / transport_rate - 1) < 1e-8

# Conductivity from the current (e^2 = 2, two spins) against 4 n tau.
grid_sigma = 2 * 2 * dos * np.sum(weights * drive * response)
sigma = 4 * density * tau
assert abs(grid_sigma / sigma - 1) < 1e-8

# Spectrum: one zero mode, three current modes, five quadrupole modes.
root_w = np.sqrt(weights)
symmetric = (np.diag(scattering @ weights)
             - root_w[:, None] * scattering * root_w[None, :])
spectrum = np.linalg.eigvalsh(symmetric)
assert abs(spectrum[0]) < 1e-9 * total_rate
assert np.allclose(spectrum[1:4], transport_rate, rtol=1e-7, atol=0)
assert np.allclose(spectrum[4:9], second_rate, rtol=1e-7, atol=0)
assert spectrum[9] > second_rate

# Full collision term with Pauli factors, far from equilibrium.
d_x, d_y, d_z = directions.T
filling = 0.5 + 0.2 * d_x - 0.15 * d_z + 0.1 * d_x * d_y + 0.1 * d_z**3
assert filling.min() > 0 and filling.max() < 1
gain = filling[None, :] * (1 - filling[:, None])
loss = filling[:, None] * (1 - filling[None, :])
collision = (scattering * (gain - loss)) @ weights
flow = (weights * filling) @ directions
flow_change = (weights * collision) @ directions
assert np.allclose(flow_change, -transport_rate * flow, rtol=1e-7,
                   atol=1e-10 * transport_rate)

# Closed angular integrals and the effect of weaker screening.
screening_rows = []
for factor in (1.0, 0.5, 0.25):
    screening = factor * kappa
    b = screening**2 / (2 * k_f**2)
    prefactor = (n_imp * k_f / (4 * np.pi)
                 * (8 * np.pi * charge)**2 / (2 * k_f**2)**2)
    closed_total = prefactor * 2 / (b * (2 + b))
    closed_transport = prefactor * (np.log(1 + 2 / b) - 2 / (2 + b))
    numeric_total = angular_rate(lambda x: 1.0, screening)
    numeric_transport = angular_rate(lambda x: 1 - x, screening)
    assert abs(closed_total / numeric_total - 1) < 1e-8
    assert abs(closed_transport / numeric_transport - 1) < 1e-8
    screening_rows.append((factor, numeric_total / numeric_transport))
assert screening_rows[0][1] < screening_rows[1][1] < screening_rows[2][1]

# Counterexample: isotropic band, but W depends on more than the angle.
c = 0.9
anisotropic = 1 + c * np.outer(d_z, d_z)
exact_response = np.sum(weights * d_z * solve_response(anisotropic, d_z))
state_rate = (anisotropic * (1 - directions @ directions.T)) @ weights
weighted_response = np.sum(weights * d_z**2 / state_rate)
assert abs(exact_response - 1 / (3 - c)) < 1e-9
assert abs(weighted_response / exact_response - 1) > 0.05

# Resistivity: Rydberg-unit result against a separate SI calculation.
bohr = const.physical_constants["Bohr radius"][0]
rydberg = const.physical_constants["Rydberg constant times hc in J"][0]
time_unit = const.hbar / rydberg
rho = 1 / sigma
rho_unit = 2 * const.hbar * bohr / const.e**2
rho_si = const.m_e / (density / bohr**3 * const.e**2 * tau * time_unit)
assert abs(rho * rho_unit / rho_si - 1) < 1e-7

forward_total = angular_rate(lambda x: 1.0, kappa, 0.5) / total_rate
forward_transport = angular_rate(lambda x: 1 - x, kappa, 0.5) / transport_rate
assert forward_total > forward_transport

print(f"Fermi wave number: {k_f:.3f} 1/bohr")
print(f"Fermi energy: {k_f**2:.4f} Ry")
print(f"Fermi speed: {speed:.3f} Rydberg a.u.")
print(f"electron density: {density:.6f} 1/bohr^3")
print(f"impurity charge number: {charge:.0f}")
print(f"impurities per electron: {impurity_fraction:.3f}")
print(f"impurity density: {n_imp:.5e} 1/bohr^3")
print(f"screening wave number kappa: {kappa:.5f} 1/bohr")
print(f"screening parameter b: {kappa**2 / (2 * k_f**2):.5f}")
print(f"density of states per spin: {dos:.6f} 1/(Ry bohr^3)")
print(f"total collision rate: {total_rate:.6e} Ry/hbar")
print(f"transport rate, angular integral: {transport_rate:.6e} Ry/hbar")
print(f"transport rate, direction grid: {grid_rate:.6e} Ry/hbar")
print(f"transport rate, Gaussian energy: {broadened_rate:.6e} Ry/hbar")
print(f"Gaussian energy width: {width:.3f} Ry")
print(f"number of grid directions: {len(weights)}")
print(f"quadrupole relaxation rate: {second_rate:.6e} Ry/hbar")
print(f"total rate / transport rate: {total_rate / transport_rate:.4f}")
print(f"time between collisions: {1 / total_rate:.2f} hbar/Ry")
print(f"transport lifetime: {tau:.2f} hbar/Ry")
print(f"transport lifetime: {tau * time_unit * 1e15:.3f} fs")
print(f"transport mean free path: {speed * tau:.1f} bohr")
print(f"transport mean free path: {speed * tau * bohr * 1e9:.2f} nm")
print(f"conductivity: {sigma:.4f} Rydberg a.u.")
print(f"resistivity: {rho:.6f} Rydberg a.u.")
print(f"resistivity unit: {rho_unit * 1e8:.4f} microohm cm")
print(f"resistivity: {rho_si * 1e8:.4f} microohm cm")
print(f"collisions below 60 degrees: {100 * forward_total:.2f} percent")
print(f"their transport-rate share: {100 * forward_transport:.2f} percent")
for factor, ratio in screening_rows:
    print(f"kappa scaled by {factor:.2f}: total/transport = {ratio:.4f}")
print(f"counterexample strength c: {c:.2f}")
print(f"counterexample, exact response: {exact_response:.5f} (no unit)")
print(f"counterexample, response from weighted rate: {weighted_response:.5f} (no unit)")
print("every check passed")
```

Running it gives:

```
Fermi wave number: 0.700 1/bohr
Fermi energy: 0.4900 Ry
Fermi speed: 1.400 Rydberg a.u.
electron density: 0.011584 1/bohr^3
impurity charge number: 1
impurities per electron: 0.010
impurity density: 1.15844e-04 1/bohr^3
screening wave number kappa: 0.94407 1/bohr
screening parameter b: 0.90946
density of states per spin: 0.017731 1/(Ry bohr^3)
total collision rate: 3.207930e-03 Ry/hbar
transport rate, angular integral: 2.017918e-03 Ry/hbar
transport rate, direction grid: 2.017918e-03 Ry/hbar
transport rate, Gaussian energy: 2.017893e-03 Ry/hbar
Gaussian energy width: 0.004 Ry
number of grid directions: 512
quadrupole relaxation rate: 2.806958e-03 Ry/hbar
total rate / transport rate: 1.5897
time between collisions: 311.73 hbar/Ry
transport lifetime: 495.56 hbar/Ry
transport lifetime: 23.974 fs
transport mean free path: 693.8 bohr
transport mean free path: 36.71 nm
conductivity: 22.9631 Rydberg a.u.
resistivity: 0.043548 Rydberg a.u.
resistivity unit: 43.4797 microohm cm
resistivity: 1.8935 microohm cm
collisions below 60 degrees: 51.61 percent
their transport-rate share: 17.53 percent
kappa scaled by 1.00: total/transport = 1.5897
kappa scaled by 0.50: total/transport = 2.8533
kappa scaled by 0.25: total/transport = 6.5385
counterexample strength c: 0.90
counterexample, exact response: 0.47619 (no unit)
counterexample, response from weighted rate: 0.41018 (no unit)
every check passed
```
